GENERATION-RECOMBINATION SWITCHING WITH SATURABLE TRAPS

Student: How small can a model of a threshold switch be?

Lecturer: One density is enough. Take a model film of Te-As-Ge-Si ovonic glass, 1000 nm thick, with a uniform field of magnitude F and a uniform density n of one mobile carrier. Let

dn/dt = n0/τ0 + g(F) n − n/[τ0 (1 + n/n1)].

The terms are thermal generation, field-driven generation and capture by traps. The rate g rises with F from g(0) = 0, and n0 < n1.

Student: More carriers also mean more capture. Why doesn't capture always win?

Lecturer: Because the traps fill. Capture rises with n but stays below n1/τ0, while g n has no ceiling at fixed field. Write x = n/n1, r = n0/n1, s = √r and G = g(F) τ0. Then

dn/dt = (n/τ0) [G − B(x)], with B(x) = 1/(1 + x) − r/x.

A steady state needs G = B(x). At zero field this gives n = n0/(1 − r), so n0 is a measure of thermal generation and not quite the equilibrium density.

Student: Can you solve it for the density, without a graph?

Lecturer: Yes, it is a quadratic: G x² − (1 − r − G) x + r = 0. For G > 0 its roots are

x± = {1 − r − G ± √[(G − (1 − s)²)(G − (1 + s)²)]}/(2G).

For 0 < G < (1 − s)² both are positive. They merge at

G_th = (1 − s)² = (1 − √(n0/n1))², x_th = s/(1 − s).

The slope B′(x) = r/x² − 1/(1 + x)² is positive below x_th and negative above it, so G_th is the maximum of B. For G > G_th there is no steady state, and dn/dt ≥ (n/τ0)(G − G_th): the density runs away.

Student: Put numbers in.

Lecturer: Assume n0 = 10¹⁵ cm⁻³ and n1 = 10¹⁷ cm⁻³ for the model film. Then r = 0.0100, G_th = 0.810, and the density at the fold is 1.11 × 10¹⁶ cm⁻³.

Student: I would have dropped x from the capture term. That gives n = n0/(1 − G), which diverges at G = 1. If r is tiny, x_th is tiny too, so shouldn't my formula hold right up to the fold?

Lecturer: No. Rewrite the balance without approximation:

n = n0/[1 − G − x/(1 + x)].

Your formula needs x/(1 + x) ≪ 1 − G, which is stricter than x ≪ 1 when G is near 1. At the fold x/(1 + x) = s, while 1 − G = s(2 − s). Both vanish together as s → 0. The true density there is (2 − s)/(1 − s) times yours, and this factor tends to 2.

Student: So where is my formula good?

Lecturer: On the lower branch, at fixed G < 1, as r → 0. At G = 1/2 the model film has n = 2.09 × 10¹⁵ cm⁻³, and your formula gives 2.00 × 10¹⁵ cm⁻³. The divergence at G = 1 is the Adler condition g τ0 = 1. The fold tends to the same value of G as n0/n1 → 0.

Student: A switch has a voltage and a current. So far I see neither.

Lecturer: Then we need a law for g. Assume g(F) τ0 = A exp(−F0/F), with A = 100 and F0 = 5 × 10⁵ V/cm, and a constant mobility μ = 1 cm²/(V s), also assumed. With q the elementary charge and the film thickness L,

V = F L = F0 L/ln(A/G), j = q μ n F.

Four steady states of the model film are:

Lower branch, G = 1/2: n = 2.09 × 10¹⁵ cm⁻³, V = 9.44 V, j = 31.5 A/cm²
Fold, G = 0.810: n = 1.11 × 10¹⁶ cm⁻³, V = 10.4 V, j = 185 A/cm²
Upper branch, G = 1/2: n = 9.59 × 10¹⁶ cm⁻³, V = 9.44 V, j = 1450 A/cm²
Upper branch, n = 10 n1: n = 1.00 × 10¹⁸ cm⁻³, V = 7.13 V, j = 1.14 × 10⁴ A/cm²

The Adler condition would put the threshold at 10.9 V, above the fold.

Student: The voltage falls past the fold because B falls. But j contains F as well. Couldn't the current fall too?

Lecturer: Check the product x B = x/(1 + x) − r. Its derivative is 1/(1 + x)², which is positive, so d ln B/d ln x > −1 wherever B > 0. From the law for g, d ln F/d ln G = F/F0 = 1/ln(A/G). Here G < 1 and ln A > 1, so this is less than 1. Hence F falls by a smaller fraction than n rises, and j = q μ n F increases along the whole upper branch. The sustaining field falls with current.

Student: Then at G = 1/2 I have two states at one voltage. Is the upper one the "on" state?

Lecturer: Not at fixed voltage. Perturb n by δ:

dδ/dt = −(x/τ0) B′(x) δ.

The lower state is stable, since B′ > 0. The upper one is unstable. A density started slightly below it relaxes to the lower state, and one started slightly above it runs away.

Student: So the falling branch can never be held?

Lecturer: It can if the current is fixed and the film stays uniform. Then F = j/(q μ n) drops when n rises, and

dδ/dt = −(G/τ0) [F0/F + d ln B/d ln x] δ.

The first term in the bracket exceeds 1 and the second exceeds −1. The perturbation decays.

Student: And is there a minimum holding voltage?

Lecturer: Not in this model. B′ changes sign once, so there is no second fold. As x → ∞, B tends to 0, and the voltage tends to 0 with it.

Student: All this rests on one convenient lifetime, τ0(1 + n/n1). How much survives if I choose another?

Lecturer: Let the lifetime be any continuous function τ(n) that starts at τ0, never decreases and grows without bound. The balance becomes

G = B(n) = τ0/τ(n) − n0/n.

This is below 1 at every density. Now keep τ(n) and some density n1 fixed, and evaluate B at n = √(n0 n1):

B = τ0/τ(√(n0 n1)) − √(n0/n1).

As n0 → 0 this tends to 1. The maximum of B lies between this value and 1, so it also tends to 1. The Adler limit therefore holds for the whole class of lifetimes.

Student: And the falling field?

Lecturer: B tends to 0 at large n, so once its maximum is positive, the required G must come down from it. Since g rises with F, the sustaining field comes down too. The closed form (1 − √(n0/n1))² and the steady fall after a single fold were derived from the particular lifetime τ0(1 + n/n1).